# Ground-State Tunnel Splitting in a Symmetric Quartic Double Well

## First derivation: instantons and their fluctuations

### Definitions and conventions

A particle of mass $m$ moves on a line in the potential

$$V(x)=\frac{m\omega^2}{8a^2}\,(x^2-a^2)^2 .$$

The algebra uses atomic units, so $\hbar=1$; the mass is kept as a symbol, and $\hbar$ is restored in the result. The derivatives of the potential are

$$V'(x)=\frac{m\omega^2}{2a^2}\,x(x^2-a^2),\qquad V''(x)=\frac{m\omega^2}{2a^2}\,(3x^2-a^2).$$

The minima lie at $\pm a$. There $V''=m\omega^2$, so $\omega$ is the angular frequency of small oscillations in either well. The barrier height is $V_0=V(0)=m\omega^2a^2/8$.

The lowest two states are $\psi_0$, which is even, and $\psi_1$, which is odd. Both are real and normalized, and their splitting is $\Delta=E_1-E_0$. The quantity that controls $\Delta$ is the action of one passage between the minima in imaginary time,

$$S=\int_{-a}^{a}\sqrt{2mV}\,dx=\frac{m\omega}{2a}\int_{-a}^{a}(a^2-x^2)\,dx=\frac{m\omega}{2a}\cdot\frac{4a^3}{3}=\frac{2m\omega a^2}{3}=\frac{16V_0}{3\omega}.$$

The result to be derived is

$$\Delta=2\hbar\omega\sqrt{\frac{6S}{\pi\hbar}}\;e^{-S/\hbar}\left[1+O(\hbar/S)\right].$$

It is the leading term for large $S/\hbar$, not an identity. In the variables $u=x/a$ and $s=\omega\tau$ the imaginary-time action is $m\omega a^2\int[\tfrac12u'^2+\tfrac18(u^2-1)^2]\,ds$. The one parameter left is $m\omega a^2=3S/2$, so $1/S$ plays the part of $\hbar$ and the semiclassical expansion is an expansion in $1/S$.

### What the imaginary-time kernel contains

Define $G_\pm(T)=\langle\pm a|e^{-HT}|a\rangle$. Inserting the eigenstates gives $G_\pm=\sum_n\psi_n(\pm a)\psi_n(a)e^{-E_nT}$. When $T$ is large compared with $1/\omega$, the lowest doublet dominates. Parity gives $\psi_0(-a)=\psi_0(a)$ and $\psi_1(-a)=-\psi_1(a)$, so

$$G_\pm(T)\to\psi_0(a)^2e^{-E_0T}\pm\psi_1(a)^2e^{-E_1T}.$$

A second expression for $G_\pm$ will therefore deliver both energies.

Divide $T$ into $N+1$ steps of length $\epsilon$. For small $\epsilon$ the kinetic and potential factors separate, and each step contributes $\sqrt{m/2\pi\epsilon}\,\exp[-m(x_{j+1}-x_j)^2/2\epsilon-\epsilon V(x_j)]$. The kernel becomes an integral over the intermediate positions with weight $e^{-S_E}$, where

$$S_E[x]=\int_0^T\left[\tfrac12m\dot x^2+V(x)\right]d\tau .$$

The sign of $V$ is opposite to that in the real-time action, so the stationary paths are those of a particle in the potential $-V$.

### The path of least action

For a path from $-a$ to $a$, complete the square:

$$S_E=\int\frac m2\left(\dot x-\sqrt{2V/m}\right)^2d\tau+\int\sqrt{2mV}\,\dot x\,d\tau .$$

For a path that stays between the minima the last integral is $S$, whatever its timing. The action is therefore least when the square vanishes:

$$\dot x=\sqrt{\frac{2V}{m}}=\frac{\omega}{2a}(a^2-x^2).$$

Separating variables and using $\int dx/(a^2-x^2)=a^{-1}\operatorname{artanh}(x/a)$ gives

$$x_c(\tau)=a\tanh\frac{\omega(\tau-\tau_0)}{2}.$$

This is the instanton. The particle rests near one minimum, crosses within a time of order $2/\omega$, and rests near the other. The crossing time $\tau_0$ is free. A finite $T$ changes the action by an amount that falls exponentially with $\omega T$, because the path approaches the minima exponentially.

### Gaussian fluctuations

Write $x=x_c+\eta$ with $\eta=0$ at both ends. The linear term vanishes because $x_c$ is stationary, and to second order

$$S_E=S+\frac m2\int\eta\,M\eta\,d\tau,\qquad M=-\partial_\tau^2+W(\tau),\qquad W=\frac{V''(x_c)}{m}.$$

Inserting the path, with $\tau_0=0$,

$$W=\frac{\omega^2}{2}\left(3\tanh^2\frac{\omega\tau}{2}-1\right)=\omega^2-\frac32\omega^2\,\mathrm{sech}^2\frac{\omega\tau}{2}.$$

For a particle that stays in one well, $W=\omega^2$, and the operator is $M_0=-\partial_\tau^2+\omega^2$.

In the sliced integral the quadratic form is $(m/2\epsilon)\,\eta^{\rm T}D\eta$. The matrix $D$ has diagonal elements $2+\epsilon^2W_j$ and neighbouring elements $-1$. The $N$ Gaussian integrals combine with the $N+1$ short-time factors to give

$$\left(\frac{m}{2\pi\epsilon}\right)^{(N+1)/2}\left(\frac{2\pi\epsilon}{m}\right)^{N/2}(\det D)^{-1/2}=\sqrt{\frac{m}{2\pi\,\epsilon\det D}} .$$

Let $D_j$ be the determinant of the first $j$ rows and columns. Expanding along the last row gives $D_{j+1}=(2+\epsilon^2W_{j+1})D_j-D_{j-1}$, with $D_0=1$ and $D_{-1}=0$. For $y_j=\epsilon D_j$ this reads $(y_{j+1}-2y_j+y_{j-1})/\epsilon^2=W_{j+1}y_j$. As $\epsilon\to0$ it becomes

$$\ddot y=Wy,\qquad y=0,\quad\dot y=1\ \text{ at the initial time.}$$

The fluctuation factor is therefore $\sqrt{m/2\pi y(T)}$, and a ratio of determinants is a ratio of solutions $y(T)$. For one well $y=\sinh(\omega T)/\omega$, hence

$$F_0=\sqrt{\frac{m\omega}{2\pi\sinh\omega T}}\to\sqrt{\frac{m\omega}{\pi}}\;e^{-\omega T/2}.$$

The exponent contains the zero-point energy $\omega/2$.

### The zero mode

Differentiating $m\ddot x_c=V'(x_c)$ with respect to $\tau$ gives $M\dot x_c=0$. A fluctuation along $\dot x_c$ shifts the crossing time and costs no action, so its Gaussian integral would diverge. It has to be replaced by an integral over $\tau_0$.

Expand $\eta=\sum_nc_n\phi_n$ in normalized eigenfunctions of $M$ with eigenvalues $\lambda_n$. The quadratic action is $\tfrac m2\sum\lambda_nc_n^2$. Apart from a constant shared with $M_0$, the measure is $\prod\sqrt{m/2\pi}\,dc_n$, since each ordinary mode must then give $\lambda_n^{-1/2}$.

Along the instanton $\tfrac12m\dot x_c^2=V$, so

$$\int\dot x_c^2\,d\tau=\int\dot x_c\,dx=\frac Sm .$$

The normalized zero mode is $\phi_0=\sqrt{m/S}\,\dot x_c$. A change $d\tau_0$ displaces the path by $-\dot x_c\,d\tau_0$, so $|dc_0|=\sqrt{S/m}\,d\tau_0$ and

$$\sqrt{\frac{m}{2\pi}}\,|dc_0|=\sqrt{\frac{S}{2\pi}}\;d\tau_0 .$$

The other modes also alter this Jacobian slightly. The change is linear in their amplitudes, which are of relative size $S^{-1/2}$, and its mean vanishes at that order. What remains is a relative correction of order $1/S$, like that from the cubic and quartic terms dropped from the action.

### The determinant without the zero mode

Add a constant $\mu>0$ to both operators, and set $z=\omega\tau/2$:

$$M+\mu=\frac{\omega^2}{4}\left[-\partial_z^2-6\,\mathrm{sech}^2z+\kappa^2\right],\qquad\kappa^2=4+\frac{4\mu}{\omega^2}.$$

Let $h_l=-\partial_z^2-l(l+1)\,\mathrm{sech}^2z$, $A_l=\partial_z+l\tanh z$ and $A_l^\dagger=-\partial_z+l\tanh z$. Multiplying out, with $\tanh'=\mathrm{sech}^2$ and $\tanh^2=1-\mathrm{sech}^2$,

$$A_l^\dagger A_l=h_l+l^2,\qquad A_lA_l^\dagger=h_{l-1}+l^2 .$$

It follows that $h_lA_l^\dagger=A_l^\dagger h_{l-1}$. Since $h_0e^{\kappa z}=-\kappa^2e^{\kappa z}$, the function

$$f(z)=A_2^\dagger A_1^\dagger e^{\kappa z}=(\partial_z-2\tanh z)(\partial_z-\tanh z)\,e^{\kappa z}$$

solves $(M+\mu)f=0$. Far to the left $\tanh z=-1$ and $f=(\kappa+2)(\kappa+1)e^{\kappa z}$. Far to the right $f=(\kappa-2)(\kappa-1)e^{\kappa z}$. The second solution, $f(-z)$, is proportional to $e^{-\kappa z}$ far to either side, so it falls as $z$ increases and adds nothing to the growing part on the right. The growing part of $y$ is thus multiplied by the ratio of these two amplitudes, and for $T\to\infty$

$$\frac{\det(M+\mu)}{\det(M_0+\mu)}=\frac{(\kappa-1)(\kappa-2)}{(\kappa+1)(\kappa+2)} .$$

The same operators give the spectrum. The equation $A_2\phi=0$ has the solution $\mathrm{sech}^2z$, with eigenvalue $0$ of $M$. The state $A_2^\dagger\,\mathrm{sech}\,z\propto\mathrm{sech}\,z\tanh z$ has eigenvalue $3\omega^2/4$. A further bound state would be carried by $A_2$ and $A_1$ to a bound state of $h_0$, which has none. The continuum starts at $\omega^2$, and no eigenvalue is negative.

For small $\mu$, $\kappa\approx2+\mu/\omega^2$, and the ratio tends to $(1)(\mu/\omega^2)/(3\cdot4)=\mu/12\omega^2$. The zero mode contributes the factor $\mu$. Removing it leaves

$$\frac{\det{}'M}{\det M_0}=\frac{1}{12\,\omega^2}.$$

The limits $T\to\infty$ and $\mu\to0$ may be taken in this order. The eigenvalues that remain are separated from zero by $3\omega^2/4$, and $M$ differs from $M_0$ in a finite region, so the logarithm of the primed ratio varies smoothly with $\mu$, uniformly in $T$. Direct multiplication of the eigenvalues of the sliced operators, with 2400 slices over a time $40/\omega$, gives $0.08334/\omega^2$ against $1/12=0.08333$. At $\mu=0.5\,\omega^2$ the matrices and the formula both give $0.04245$.

### Summing over passages

Relative to $F_0$, one passage contributes $Ke^{-S}\,d\tau_0$, with

$$K=\sqrt{\frac{S}{2\pi}}\left(\frac{1}{12\omega^2}\right)^{-1/2}=\omega\sqrt{\frac{6S}{\pi}} .$$

During a long time $T$ the particle can cross many times, in alternating directions. If the crossings are far apart, their actions add. The growing solution $y$ is a pure exponential between them, so the fluctuation factors multiply. Integrating over $n$ ordered crossing times gives $T^n/n!$. A path from $a$ back to $a$ has an even number of crossings, and a path to $-a$ an odd number:

$$G_+=F_0\cosh(KTe^{-S}),\qquad G_-=F_0\sinh(KTe^{-S}).$$

Writing these as sums of exponentials and comparing with the spectral form gives

$$E_0=\frac\omega2-Ke^{-S},\qquad E_1=\frac\omega2+Ke^{-S},$$

and hence $\Delta=2Ke^{-S}=2\omega\sqrt{6S/\pi}\,e^{-S}$. Both energies also contain anharmonic shifts in powers of $1/S$; these are common to the two levels and cancel in the difference.

The sum is dominated by $n$ of order $KTe^{-S}$, so the mean interval between crossings is about $e^{S}/K$. The treatment as independent events requires $Ke^{-S}/\omega\ll1$.

The ratio $G_-/G_+=\tanh(KTe^{-S})$ can be compared with the spectral sum over numerically computed states. At $S=16$ and $KTe^{-S}=1$ the sum gives $0.733$ and the formula $0.762$. The difference reflects the $1/S$ correction to the splitting: the diagonalized splitting at this $S$ is $0.9356$ of the leading one, and $\tanh0.9356=0.733$.

## Second derivation: probability flux through the barrier

### Symbols and results carried over

The potential is $V=m\omega^2(x^2-a^2)^2/8a^2$, with minima at $\pm a$, well frequency $\omega$ and barrier $V_0=m\omega^2a^2/8$. The passage action is $S=2m\omega a^2/3$, so $m\omega a^2=3S/2$, and $\hbar=1$. The states $\psi_0$ (even) and $\psi_1$ (odd) are split by $\Delta$. The first derivation gave $\Delta=2\omega\sqrt{6S/\pi}\,e^{-S}$ to leading order in $1/S$. What follows uses the stationary Schrödinger equation and none of the path-integral steps.

### An identity for the splitting

The two states obey $\psi_n''=2m(V-E_n)\psi_n$. Multiply the equation for $\psi_1$ by $\psi_0$, the equation for $\psi_0$ by $\psi_1$, and subtract:

$$(\psi_0\psi_1'-\psi_1\psi_0')'=-2m\Delta\,\psi_0\psi_1 .$$

Integrate from $0$ to $\infty$. The bracket vanishes at infinity, and at the origin $\psi_1=0$, so

$$\Delta=\frac{\psi_0(0)\,\psi_1'(0)}{2m\int_0^\infty\psi_0\psi_1\,dx}.$$

Choose signs so that both functions are positive in the right well, and define the localized state $\varphi=(\psi_0+\psi_1)/\sqrt2$. By parity $\varphi(-x)=(\psi_0-\psi_1)/\sqrt2$. Then $\psi_0(0)=\sqrt2\,\varphi(0)$ and $\psi_1'(0)=\sqrt2\,\varphi'(0)$, while

$$\int_0^\infty\psi_0\psi_1\,dx=\frac12\int_0^\infty[\varphi(x)^2-\varphi(-x)^2]\,dx=\frac12-\int_0^\infty\varphi(-x)^2dx .$$

The last integral is the weight of the localized state on the far side of the barrier, which is exponentially small. Dropping it,

$$\Delta=\frac2m\,\varphi(0)\,\varphi'(0).$$

The splitting is fixed by the amplitude and slope of the localized state at the middle of the barrier.

### The localized state under the barrier

The function $\varphi$ obeys $H\varphi=\bar E\varphi-\tfrac12\Delta\,\varphi(-x)$, where $\bar E$ is the mean of the two energies. For $x\ge0$ the last term is smaller than $\omega\varphi$ by at least a factor of order $\Delta/\omega$, and it is dropped. Set

$$\varphi=B(x)\,e^{-s(x)},\qquad s(x)=\int_x^ap\,dx',\qquad p=\frac{m\omega}{2a}(a^2-x^2).$$

Here $p^2=2mV$ and $s'=-p$. The exponent is taken at zero energy, and $\bar E$ is left to the amplitude $B$. This avoids classical turning points. Differentiating twice,

$$\varphi''=(B''+2pB'+p'B+p^2B)\,e^{-s},$$

and the term $p^2B$ cancels the potential. What remains is

$$2pB'+p'B+B''=-2m\bar EB .$$

To leading order neglect $B''$ and set $\bar E=\omega/2$. With $p'=-m\omega x/a$,

$$\frac{B'}{B}=-\frac{m\omega+p'}{2p}=-\frac{m\omega(a-x)/a}{m\omega(a^2-x^2)/a}=-\frac{1}{a+x},\qquad B=\frac{C}{a+x}.$$

The value $\omega/2$ is not an extra assumption. With $\bar E=(\nu+\tfrac12)\omega$ the amplitude would behave as $|a-x|^\nu$ near the minimum. A state that is smooth and has no node there needs $\nu=0$.

The neglected term has relative size $(B''/2m)/(\omega B/2)=2/[m\omega(a+x)^2]$. This is $1/(3S)$ at $x=a$ and $4/(3S)$ at $x=0$. It becomes large near $x=-a$, where the formula is not used.

The exponent integrates to

$$s(x)=\frac{m\omega}{6a}(a-x)^2(2a+x),$$

which is $\tfrac12m\omega(x-a)^2$ near the minimum and $m\omega a^2/3=S/2$ at the origin. The normalization integral comes from a region of width $(m\omega)^{-1/2}$ around $x=a$, where $B\approx C/2a$:

$$1=\frac{C^2}{4a^2}\int e^{-m\omega(x-a)^2}dx=\frac{C^2}{4a^2}\sqrt{\frac{\pi}{m\omega}},\qquad C=2a\left(\frac{m\omega}{\pi}\right)^{1/4}.$$

At the origin $\varphi(0)=2(m\omega/\pi)^{1/4}e^{-S/2}$, and to leading order $\varphi'(0)=p(0)\varphi(0)=\tfrac12m\omega a\,\varphi(0)$. Hence

$$\Delta=\frac2m\cdot4\sqrt{\frac{m\omega}{\pi}}\,e^{-S}\cdot\frac{m\omega a}{2}=4\omega\sqrt{\frac{m\omega a^2}{\pi}}\,e^{-S}=2\omega\sqrt{\frac{6S}{\pi}}\,e^{-S},$$

where the last step uses $m\omega a^2=3S/2$. This is the instanton result.

### The first correction

The same equation gives the next order. Put $\bar E=\omega/2+E'$ and $B=C(1+b)/(a+x)$, with $b(a)=0$. The unperturbed amplitude has $B''/B=2/(a+x)^2$, so

$$b'=-\frac1p\left[mE'+\frac{1}{(a+x)^2}\right].$$

Since $p$ vanishes at $x=a$, the bracket must vanish there too. This gives $E'=-1/(4ma^2)=-\omega/(6S)$. With $u=x/a$ the common factor $1-u$ cancels, leaving

$$\frac{db}{du}=-\frac{1}{3S}\,\frac{3+u}{(1+u)^3},\qquad b(0)=\frac{1}{3S}\int_0^1\left[\frac{1}{(1+u)^2}+\frac{2}{(1+u)^3}\right]du=\frac{5}{12S}.$$

This multiplies $\varphi(0)^2$ by $1+5/(6S)$.

For the normalization set $x=a(1+\delta t)$ with $\delta^2=1/(m\omega a^2)=2/(3S)$. The integrand, relative to its value at $t=0$, is $e^{-t^2}(1+\delta t/2)^{-2}e^{-\delta t^3/3}$. Terms odd in $t$ integrate to zero, and the contribution of $b$ is of higher order. With the Gaussian means $\langle t^2\rangle=\tfrac12$, $\langle t^4\rangle=\tfrac34$ and $\langle t^6\rangle=\tfrac{15}8$, the normalization integral is multiplied by

$$1+\delta^2\left(\frac34\cdot\frac12+\frac13\cdot\frac34+\frac1{18}\cdot\frac{15}8\right)=1+\frac{35}{48}\,\delta^2=1+\frac{35}{72S}.$$

Finally, the slope is $\varphi'(0)/\varphi(0)=p(0)-1/a=p(0)[1-4/(3S)]$. Collecting the three factors,

$$\frac56-\frac{35}{72}-\frac43=-\frac{71}{72},\qquad\Delta=2\hbar\omega\sqrt{\frac{6S}{\pi\hbar}}\,e^{-S/\hbar}\left[1-\frac{71\hbar}{72S}+O(\hbar^2/S^2)\right].$$

Numerical diagonalization gives $0.8634$ of the leading splitting at $S=8$ and $0.9356$ at $S=16$. The corrected formula gives $0.8767$ and $0.9384$. The remainders, $0.0134$ and $0.0027$ from the unrounded ratios, fall by a factor of 4.9 when $S$ doubles, near the factor 4 of a $1/S^2$ term. A polynomial in $1/S$ through five diagonalized ratios tends to $0.9994$ at infinite $S$. Its linear coefficient is $-0.95$, against the derived $-0.986$; the terms beyond the polynomial cause the difference, since the same fit through $S=16,22,30,40,48$ gives $1.0000$ and $-0.986$.

### What each derivation assumes

Both derivations need $S\gg1$, quadratic minima and mirror symmetry. A minimal condition is that the zero-point energy $\omega/2$ lie below the barrier $V_0=3S\omega/16$, which means $S>8/3$.

The instanton derivation assumes that the paths near $x_c$ can be treated as Gaussian, that the crossing time can be separated as a coordinate, and that crossings are rare. It finds the splitting from long-time behaviour. The flux derivation needs neither a sum over crossings nor a determinant. It assumes that the localized state varies semiclassically from the well to the middle of the barrier, and it uses parity from its first line.

The crossing picture extends directly to wells whose lowest localized levels differ by a small energy $\varepsilon$. This difference includes the zero-point energies, so wells of equal depth but unequal curvature are also biased. The sum over crossings is the expansion of $\exp(TKe^{-S}\sigma_x)$ in two-state space. Time spent in each well adds a factor that depends on its energy, so the exponent becomes $-T(\tfrac12\varepsilon\sigma_z-\tfrac12\Delta\sigma_x)$, and the gap is $\sqrt{\Delta^2+\varepsilon^2}$. Symmetry must therefore hold to within $\Delta$, which is a severe condition when $\Delta$ is exponentially small.

### A proton between two oxygens in SiO2

Take a proton that can sit on either of two neighbouring bridging oxygens, with rough values $V_0=0.50$ eV and $a=0.40$ Å. With $\hbar^2/m=0.00415$ eV Å$^2$,

$$\hbar\omega=\frac{\sqrt{8\times0.50\times0.00415}}{0.40}=0.322\ \text{eV},\qquad\frac S\hbar=\frac{16\times0.50}{3\times0.3221}=8.28 .$$

The leading splitting is $2\times0.3221\times3.976\times2.538\times10^{-4}=6.5\times10^{-4}$ eV. Diagonalization of the same potential gives $5.6\times10^{-4}$ eV, or about 140 GHz, which is 0.87 of the leading value. The derived correction factor is $1-0.986/8.28=0.88$. There are $1.0\times10^{-3}$ crossings per time $1/\omega$, so the crossings are well separated.

In real SiO2 neighbouring oxygens are roughly 2.6 Å apart and an O–H bond is roughly 1 Å long. A straight path would then have wells about 0.6 Å apart, so the 0.8 Å used here suits a wider pair. The assumption that a glass breaks first is symmetry. An assumed bias of 0.05 eV raises the gap to 0.0465 eV, some 80 times the symmetric splitting. The gap is slightly below the bias because the mean positions of the localized states lie inside $\pm a$. The proton is then localized: its weight on the higher side is only about $2\times10^{-4}$, most of it the tail of the localized state under the barrier (the listed $1.4\times10^{-4}$ is a sum over a coarse grid).

The surrounding lattice also shifts with the proton. If an oscillator of mass $M$ and frequency $\Omega$ has equilibrium positions a distance $d$ apart for the two sites, the overlap of its ground states is $\exp(-M\Omega d^2/4\hbar)=\exp(-\lambda/2\hbar\Omega)$, where $\lambda=\tfrac12M\Omega^2d^2$. For $\Delta\ll\hbar\Omega\ll\hbar\omega$ this factor multiplies the splitting. With assumed values $\lambda=0.20$ eV and $\hbar\Omega=0.05$ eV it is 0.135, which leaves $7.6\times10^{-5}$ eV without bias. This is a two-state estimate. Here $\hbar\Omega/\hbar\omega$ is 0.16, which is not very small, and the lattice also changes the shape of the barrier, so the estimate can be off by up to a factor of about two. In a model where the oscillator's equilibrium moves in proportion to $x$ and reaches $\pm d/2$ at $\pm a$, the factor is 0.28 if $V$ is the potential with the lattice relaxed and 0.14 if $V$ is taken with the lattice frozen at its midpoint. At temperature $\Theta$ the thermal average of the overlap has this exponent multiplied by $\coth(\hbar\Omega/2k\Theta)$, which gives 0.069 at 300 K. It is an average with sign over the oscillator levels, not the reduction of any one splitting: the lowest level has the factor 0.135 and the next one $-0.406$. In a real glass at this temperature, coupling to many lattice modes normally turns coherent tunnelling into incoherent hopping, which a single splitting does not describe.

At 300 K the thermal energy is 46 times the diagonalized splitting, so without bias both members of the doublet are almost equally populated. The lower member of the next doublet lies 0.257 eV above the ground state. That doublet is split by 0.025 eV, so its centre is 0.269 eV above that of the ground doublet. Weighted by the Boltzmann factor of the lower member, its splitting is 0.2 percent of the ground splitting. This does not make the upper doublet negligible for hopping. For weak coupling a hopping rate goes as the square of the splitting, and with equal lattice factors the upper doublet would then contribute about 6 percent of the ground doublet's share with the Boltzmann factor taken at the doublet centre, or 9 percent with it taken at the lower member. The upper splitting is close to the thermal energy and half of $\hbar\Omega$, so for that doublet the square law is only a rough guide. A barrier 10 percent higher, at fixed $a$ and $m$, multiplies the splitting by 0.72. Changes in the zero-point energy of the neglected transverse motion act in a similar way, by altering the effective barrier. The numerical output below lists the remaining values.

## Computed results

```
MODEL TESTS (hbar = m = w = 1)
lowest fluctuation eigenvalue: -3.3e-06 w^2
second fluctuation eigenvalue: 0.7500 w^2
primed determinant ratio: 0.08334 /w^2
value of 1/12: 0.08333 /w^2
shifted determinant ratio, mu = 0.5 w^2: 0.04245
shifted ratio from formula: 0.04245
S/hbar =  8.0: diagonalized/leading = 0.8634
S/hbar =  9.5: diagonalized/leading = 0.8874
S/hbar = 11.0: diagonalized/leading = 0.9041
S/hbar = 13.0: diagonalized/leading = 0.9198
S/hbar = 16.0: diagonalized/leading = 0.9356
ratio extrapolated to infinite S: 0.9994
coefficient of hbar/S: -0.95
kernel ratio at K T exp(-S) = 1, S = 16: 0.733
dilute-gas kernel ratio: 0.762
PROTON IN SiO2, ROUGH MODEL VALUES
barrier: 0.50 eV
half-separation a: 0.40 angstrom
hbar^2/m for the proton: 0.004150 eV angstrom^2
well quantum hbar*w: 0.3221 eV
action S/hbar: 8.279
prefactor sqrt(6S/(pi hbar)): 3.976
exponential exp(-S/hbar): 2.538e-04
passages per time 1/w: 1.01e-03
leading splitting: 6.501e-04 eV
splitting with first correction: 5.754e-04 eV
diagonalized splitting: 5.647e-04 eV
diagonalized/leading: 0.869
diagonalized splitting / h: 137 GHz
NEGLECTED EFFECTS
assumed site-energy bias: 0.050 eV
gap with bias, diagonalized: 0.0465 eV
gap with bias, two-level: 0.0465 eV
ground-state weight in higher well: 1.4e-04
assumed reorganization energy: 0.20 eV
assumed lattice quantum: 0.05 eV
lattice reduction factor, 0 K: 0.135
dressed splitting, diagonalized, 0 K: 7.64e-05 eV
lattice reduction factor, 300 K: 0.069
thermal energy kT at 300 K: 0.0259 eV
kT / diagonalized splitting: 46
gap to next doublet: 0.257 eV
splitting of next doublet: 0.0247 eV
its Boltzmann-weighted splitting / ground splitting: 2.1e-03
splitting factor for 10 percent higher barrier: 0.723
```
